# Velocity gained by a collisionless GaAs electron in a terahertz half-cycle

## Problem

A conduction electron in GaAs has the band mass $m=0.067$ in units of the free-electron mass. It feels the uniform field
$$E(t)=E_0\sin\omega t$$
along $x$, with a frequency of 1 THz and a peak value of 10 kV/cm. This is the total field inside the crystal. The band is parabolic and isotropic, and the electron does not collide.

Find the velocity it gains between $t=0$ and the next zero of the field. Show from the Boltzmann equation that a whole electron gas gains the same mean velocity, and judge whether collisions may be ignored in real GaAs.

The algebra uses atomic units, in which $\hbar$, the elementary charge and the free-electron mass equal 1. The electron charge is then $-1$, and wavevector and crystal momentum are the same number.

## Hints

1. In a uniform gas without collisions, two terms of the Boltzmann equation survive. Which are they, and what is the force on a charge of $-1$?
2. Look for a solution in which the initial distribution moves along the $k$ axis without changing shape.
3. The velocity gain needs the time integral of the field, not its peak value. Check what the integral gives over a full period.
4. To judge the neglect of collisions, compare the final kinetic energy with the energy of a longitudinal optical (LO) phonon, about 0.036 eV in GaAs.

## Solution

### From the Boltzmann equation to the velocity

Let $f(k,t)$ be the distribution of the wavevector component $k$ along the field, already summed over the two transverse components, which the field does not change. The Boltzmann equation in one dimension is
$$\frac{\partial f}{\partial t}+v\frac{\partial f}{\partial x}+\dot k\,\frac{\partial f}{\partial k}=\left(\frac{\partial f}{\partial t}\right)_{\rm coll}.$$
The gas is uniform, so the second term vanishes. There are no collisions, so the right side vanishes. The rate of change of $k$ is the force, $\dot k=-E(t)$. What remains is
$$\frac{\partial f}{\partial t}-E(t)\frac{\partial f}{\partial k}=0 .$$

Define the integrated field
$$A(t)=\int_0^t E(t')\,dt'=\frac{E_0}{\omega}\,(1-\cos\omega t),$$
and try $f(k,t)=f_0(k+A(t))$, where $f_0$ is the distribution at $t=0$. With a prime for the derivative of $f_0$ with respect to its argument, the chain rule gives
$$\frac{\partial f}{\partial t}=E(t)\,f_0'(k+A),\qquad \frac{\partial f}{\partial k}=f_0'(k+A).$$
The two terms of the equation cancel. Since $A(0)=0$, the initial condition also holds. The distribution therefore moves rigidly by $-A(t)$ along the $k$ axis.

For the mean wavevector, substitute $k_0=k+A$:
$$\langle k\rangle_t=\frac{\int k\,f_0(k+A)\,dk}{\int f_0(k+A)\,dk}
=\frac{\int (k_0-A)\,f_0(k_0)\,dk_0}{\int f_0(k_0)\,dk_0}=\langle k\rangle_0-A(t).$$
In a parabolic band $v=k/m$, so the mean velocity changes by $-A/m$. A single electron obeys $k(t)=k(0)-A(t)$ and has the same change, whatever its initial velocity.

The field returns to zero at $t=\pi/\omega$. There $\cos\omega t=-1$, so $A=2E_0/\omega$ and
$$\boxed{\;\Delta v=-\frac{2E_0}{m\omega}\;}$$
The minus sign means that the electron is driven against the field.

The factor 2 comes from the shape of the pulse. A constant field $E_0$ acting for the same time $\pi/\omega$ would give a gain of size $\pi E_0/(m\omega)$. The mean of a sine over its positive half is $2/\pi$ of the peak, and the product is $2E_0/(m\omega)$.

### Numbers

In atomic units the peak field is $E_0=1.9447\times10^{-6}$ and the angular frequency is $\omega=1.5198\times10^{-4}$. The wavevector gain has the size
$$\frac{2E_0}{\omega}=\frac{3.8894\times10^{-6}}{1.5198\times10^{-4}}=0.02559,$$
which is 0.0484 Å$^{-1}$. Division by the mass gives
$$|\Delta v|=\frac{0.02559}{0.067}=0.382\ \text{a.u.}=8.36\times10^{7}\ \text{cm/s}=8.36\ \text{Å/fs}.$$

Two tests support this value. Integrating Newton's equation in SI units, with a nonzero initial velocity, gives a change of $-8.356\times10^7$ cm/s. Solving the collisionless Boltzmann equation on a grid of $k$ values, from a thermal distribution at 300 K, gives the same mean velocity. The computed distribution differs from the rigidly shifted one by at most $2.3\times10^{-6}$ of the peak height.

### Energy and distance

An electron that starts from rest ends with the energy
$$\varepsilon=\frac{A^2}{2m}=\frac{1}{2m}\left(\frac{2E_0}{\omega}\right)^2=\frac{2E_0^2}{m\omega^2}=0.133\ \text{eV}.$$
Unlike the velocity gain, the energy gain depends on the initial state:
$$\frac{(k_0-A)^2}{2m}-\frac{k_0^2}{2m}=\frac{A^2}{2m}-\frac{k_0A}{m}.$$
The last term averages to zero for a gas with no initial drift. The mean energy gain of such a gas is then also 0.133 eV per electron.

The displacement from rest follows from one more integration:
$$\Delta x=-\frac1m\int_0^{\pi/\omega}A\,dt=-\frac{E_0}{m\omega}\left[t-\frac{\sin\omega t}{\omega}\right]_0^{\pi/\omega}=-\frac{\pi E_0}{m\omega^2}.$$
Its size is 209 nm. This agrees with half the final speed, $4.18\times10^7$ cm/s, multiplied by the half-cycle of 0.5 ps.

### Limits of the formula

Over a full period $A(2\pi/\omega)=0$, so the second half-cycle removes the velocity that the first one gave. The displacement is not removed. From rest, $v=-(E_0/m\omega)(1-\cos\omega t)$ never changes sign, and the electron keeps moving one way, in steps.

At fixed $E_0$ the gain grows as $1/\omega$, because the force acts for longer. The growth without limit as $\omega\to0$ is a sign that the assumptions fail: a long half-cycle leaves time for collisions, and a large wavevector leaves the parabolic part of the band.

### Are collisions negligible?

The final energy of 0.133 eV is well above the LO phonon energy $\omega_L\approx0.036$ eV, so the electron can emit phonons before the half-cycle ends. From rest, emission becomes possible when $A^2/2m=\omega_L$. Because $A$ grows as the square root of the energy, this means
$$\frac{1-\cos\omega t}{2}=\sqrt{\frac{0.036}{0.133}}=0.52,$$
so $\cos\omega t=-0.04$ and $t=0.256$ ps. About half of the half-cycle remains.

The scattering rate requires the coupling $M$ between an electron and one phonon of wavevector $q$ in a crystal of volume $V$. Consider two static unit charges of the same sign. If the electrons of the crystal alone screen them, their interaction has the Fourier component $4\pi/(\varepsilon_\infty q^2)$. If the lattice responds too, it is $4\pi/(\varepsilon_s q^2)$. The lattice part is therefore
$$-\frac{4\pi\kappa}{q^2},\qquad \kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$
In second-order perturbation theory the same attraction arises when one charge emits a virtual phonon and the other absorbs it. Either charge may emit first, and each order contributes $-|M|^2V/\omega_L$. Equating the two expressions gives
$$\frac{2|M|^2V}{\omega_L}=\frac{4\pi\kappa}{q^2}\quad\Rightarrow\quad |M|^2V=\frac{2\pi\omega_L\kappa}{q^2}.$$

Let $n$ be the thermal phonon number, and let $N=n$ for absorption and $N=n+1$ for emission. The golden rule for a transition from $\mathbf k$ to $\mathbf k'$, with $k$ and $k'$ now the lengths of these vectors, reads
$$\Gamma=2\pi N\int\frac{d^3k'}{(2\pi)^3}\,\frac{2\pi\omega_L\kappa}{|\mathbf k-\mathbf k'|^2}\;\delta\!\left(\frac{k'^2-k^2}{2m}\mp\omega_L\right),$$
with the upper sign for absorption. The radial integral over the delta function gives $mk'$, and the azimuth gives $2\pi$. The prefactors combine to $N\omega_L\kappa\,mk'$. With $c$ the cosine of the scattering angle, the remaining integral is
$$\int_{-1}^{1}\frac{dc}{k^2+k'^2-2kk'c}=\frac{1}{2kk'}\ln\frac{(k+k')^2}{(k-k')^2}=\frac1{kk'}\ln\left|\frac{k+k'}{k-k'}\right| .$$
Hence
$$\Gamma=N\,\omega_L\,\kappa\,\frac{m}{k}\,\ln\left|\frac{k+k'}{k-k'}\right|,\qquad k'^2=k^2\pm2m\omega_L .$$

With the rough values $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, the rates at the end of the half-cycle and at 300 K are 6.9 ps$^{-1}$ for emission and 1.9 ps$^{-1}$ for absorption. The probability $S$ of no collision obeys $\dot S=-\Gamma_{\rm tot}S$, so
$$S=\exp\left(-\int_0^{\pi/\omega}\Gamma_{\rm tot}\,dt\right).$$
For an electron that starts from rest, $S$ is 7 % at a lattice temperature of 300 K and 31 % at 77 K. The collisionless electron is thus a minority case at both temperatures.

The mean velocity does not fall by the same factor as $S$. Electrons that have collided are accelerated again, and the factor $1/q^2$ favours small changes of wavevector. The Boltzmann equation with LO collisions was therefore solved by following 20,000 electrons in steps of 1 fs (a Monte Carlo solution). The electrons start in a Maxwell distribution at the lattice temperature. Pauli blocking and screening are left out, so the gas must be dilute, well below the effective density of states of about $4\times10^{17}$ cm$^{-3}$ at 300 K and $6\times10^{16}$ cm$^{-3}$ at 77 K:

| Temperature | Mean gain (cm/s) | Share of collisionless gain |
|---|---:|---:|
| 300 K | $3.7\times10^7$ | 44 % |
| 77 K | $4.9\times10^7$ | 58 % |

The initial electron temperature and the lattice temperature change together in this comparison; field, frequency and band are held fixed. The statistical errors are below 1 % of each mean gain. Two tests of the method came out as they should. After 0.5 ps without a field, the mean energy at 300 K is 1.001 times its equilibrium value $\tfrac32k_BT$. For electrons that start from rest, the unscattered fraction is 6.9 %, equal to the value from the integral for $S$.

### The model beside real GaAs

The mass 0.067 is the usual value at the bottom of the GaAs conduction band, and fields of 10 kV/cm at 1 THz are within reach of laboratory sources. The assumption that fails most strongly is the absence of collisions: in the calculation above, LO phonons alone reduce the mean gain to about half of $8.4\times10^7$ cm/s. That calculation keeps the band parabolic. With a nonparabolic band, $\varepsilon(1+a\varepsilon)=k^2/2m$ with $a=0.61$ eV$^{-1}$ and the same coupling, the mean gain falls further, to about $3.0\times10^7$ cm/s at 300 K and $4.2\times10^7$ cm/s at 77 K. The calculation also omits impurities, acoustic phonons, collisions between electrons and transfer to the L valleys, which lie roughly 0.29 eV higher. Transfer is not excluded by energy. If a thermal gas at 300 K is shifted without collisions in the parabolic band, 10 % of it ends above that offset. This overstates the share: LO collisions lower it to about 3 % at 300 K and to below 0.1 % at 77 K, and the band of Variation 2, without collisions, lowers it to about 5 % at 300 K.

The stated field is the one inside the crystal. For a wave at normal incidence from air, let $r$ and $\tau$ be the reflected and transmitted electric amplitudes relative to the incident one, and let $n_r=\sqrt{\varepsilon_s}=3.59$ be the refractive index without absorption. Continuity of the tangential electric and magnetic fields requires
$$1+r=\tau,\qquad 1-r=n_r\tau .$$
Adding the two gives $\tau=2/(1+n_r)=0.436$. An internal peak of 10 kV/cm thus needs an incident peak of 23 kV/cm. This index leaves out the response of the electron gas itself. Its plasma frequency, $\omega_p^2=4\pi n_e/(\varepsilon_s m)$ for a density $n_e$, reaches 1 THz near $n_e=10^{16}$ cm$^{-3}$, so the result holds only well below that density. The magnetic force of this wave in the crystal is at most $n_rv/c_0$ times the electric one, where $c_0$ is the speed of light in vacuum. This ratio is 1 % at the final velocity.

## Variation 1: a half-cycle that starts at another phase

**Question.** The time window still lasts half a period, but it opens when the phase of the field is $\varphi$. What is the velocity gain?

**Solution.** The integrated field is now
$$\int_{\varphi/\omega}^{(\varphi+\pi)/\omega}E_0\sin\omega t\,dt=\frac{E_0}{\omega}\left[\cos\varphi-\cos(\varphi+\pi)\right]=\frac{2E_0}{\omega}\cos\varphi ,$$
because $\cos(\varphi+\pi)=-\cos\varphi$. Therefore
$$\Delta v=-\frac{2E_0}{m\omega}\cos\varphi .$$
For $\varphi=45°$ the size is $5.91\times10^7$ cm/s. For $\varphi=90°$ the window runs from a positive peak to a negative one, the two parts of the impulse cancel, and the gain is zero. The words "one half-cycle" fix the answer only when the starting phase is given.

Zero velocity gain does not mean zero displacement. Measure time $s$ from the positive peak, so that the field is $E_0\cos\omega s$. From rest, $v=-(E_0/m\omega)\sin\omega s$, and
$$\Delta x=-\frac{E_0}{m\omega}\int_0^{\pi/\omega}\sin\omega s\,ds=-\frac{2E_0}{m\omega^2}.$$
This is $2/\pi$ of the displacement in the original problem, or about 133 nm.

## Variation 2: a band that is not parabolic

**Question.** The electron starts from rest, but the conduction band is coupled to a valence band across a gap $E_g=1.42$ eV. How does the final velocity change?

**Solution.** The simplest model has two bands with the matrix
$$H=\begin{pmatrix}E_g/2&Pk\\Pk&-E_g/2\end{pmatrix}.$$
Its upper eigenvalue is $\lambda=\sqrt{E_g^2/4+P^2k^2}$. For small $k$ this becomes $E_g/2+P^2k^2/E_g$. Matching the second term to $k^2/2m$ fixes $P^2=E_g/(2m)$. The velocity is the slope of the band:
$$v=\frac{d\lambda}{dk}=\frac{P^2k}{\lambda}=\frac{E_gk/(2m)}{(E_g/2)\sqrt{1+4P^2k^2/E_g^2}}=\frac{k/m}{\sqrt{1+2k^2/(mE_g)}} .$$

As long as the electron stays in this band, $\dot k=-E$ still holds, and the wavevector gain is unchanged. Since $k^2/2m=0.133$ eV at the end,
$$\frac{2k^2}{mE_g}=\frac{4\times0.133}{1.42}=0.375,\qquad |v|=\frac{8.36\times10^7}{\sqrt{1.375}}=7.13\times10^7\ \text{cm/s}.$$
The velocity is 15 % below the parabolic value. This figure belongs to the model, whose band energy $\epsilon=\lambda-E_g/2$ obeys $\epsilon(1+a\epsilon)=k^2/2m$ with $a=1/E_g=0.70$ eV$^{-1}$. The value usually quoted for GaAs, about 0.6 eV$^{-1}$, gives 13 %. The energy is $\lambda-E_g/2=0.71\,(\sqrt{1.375}-1)=0.122$ eV. For large $k$ the model velocity approaches the constant $P$ instead of growing with the field. The velocity gain now also depends on the initial wavevector, because $v$ is no longer proportional to $k$.

The same matrix gives an estimate of tunnelling across the gap in a static field $E_0$. At an energy $u$ inside the gap, $k$ is imaginary with the size $\sqrt{E_g^2/4-u^2}/P$, and a step $dx$ changes $u$ by $E_0\,dx$. The tunnelling exponent is
$$\frac{2}{PE_0}\int_{-E_g/2}^{E_g/2}\sqrt{\frac{E_g^2}{4}-u^2}\,du=\frac{2}{PE_0}\cdot\frac{\pi E_g^2}{8}=\frac{\pi E_g^2}{4PE_0}\approx1760,$$
where the integral is the area of a half-disc of radius $E_g/2$. In a static field of this strength the probability, of order $e^{-1760}$, is negligible.

The estimate does not give the rate in the 1 THz field. The largest imaginary wavevector is $E_g/(2P)$, and the field needs the time $E_g/(2PE_0)$ to supply that much. Multiplied by $\omega$, this time equals $\sqrt{E_g/\varepsilon}=\sqrt{1.42/0.133}=3.3$, with $\varepsilon=2E_0^2/(m\omega^2)$ the parabolic final energy. The field is therefore not slow on the scale of the tunnelling process, and the static exponent sizes the static case alone.

The numerical output below lists the inputs and the main results.

## Computed results

```
INPUTS
band mass: 0.067 electron masses
frequency: 1.0 THz
peak field inside crystal: 10.0 kV/cm
half-cycle: 0.500 ps
peak field: 1.9447e-06 a.u.
angular frequency: 1.5198e-04 a.u.
rough gap: 1.42 eV
rough L-valley offset: 0.29 eV
rough LO phonon energy: 0.036 eV
rough eps_inf, eps_static: 10.9, 12.9
rough lattice constant: 5.65 angstrom
COLLISIONLESS RESULT (magnitudes)
velocity gain: 0.3820 a.u.
velocity gain: 8.356e+07 cm/s
velocity gain: 8.356 angstrom/fs
signed gain, SI integration: -8.356e+07 cm/s
wavevector gain: 0.0484 1/angstrom
energy from rest: 0.1330 eV
path from rest: 208.9 nm
gain, start phase 0 deg: 8.356e+07 cm/s
gain, start phase 45 deg: 5.909e+07 cm/s
gain, start phase 90 deg: 0.000e+00 cm/s
grid Boltzmann mean velocity: -8.356e+07 cm/s
largest grid error of shifted f: 2.3e-06 of peak
NEGLECTED EFFECTS
two-band velocity gain: 7.127e+07 cm/s
two-band velocity reduction: 14.7 %
two-band energy from rest: 0.1224 eV
time to reach LO energy: 0.256 ps
LO emission rate at end, 300 K: 6.89 1/ps
LO absorption rate at end, 300 K: 1.90 1/ps
no-collision chance, 300 K: 6.9 %
no-collision chance, 77 K: 30.8 %
Monte Carlo unscattered, 300 K: 6.9 %
mean gain with LO, 300 K: 3.68e+07 cm/s
  its standard error: 3.2e+05 cm/s
  share of collisionless gain: 44 %
mean gain with LO, 77 K: 4.87e+07 cm/s
  its standard error: 2.5e+05 cm/s
  share of collisionless gain: 58 %
zero-field energy / (1.5 kT): 1.001
300 K share above L offset: 10.2 %
tunnelling exponent: 1762
magnetic / electric force: 1.00 %
wavevector gain / (2 pi/a): 4.3 %
incident field in air: 23.0 kV/cm
```
